\section*{Ideality of a Schottky contact with semiconductor-controlled interface traps, part 2}

We study the ideality $n$ of a metal/interlayer/n-type semiconductor contact with interface traps. Forward bias $V$ puts the metal Fermi level $qV$ below that of the semiconductor ($q>0$). Potentials are in volts; charges and capacitances are per area. The surface bands bend upward by $\psi$, the bulk conduction band lies $qV_n$ above the Fermi level, and $q\Phi$ is the metal work function minus the electron affinity. The interlayer potential, semiconductor side minus metal side, is $\Delta=\Phi-V_n-V-\psi$. The barrier seen from the metal is $\phi_b=\psi+V_n+V$.

The interlayer (thickness $d$, permittivity $\varepsilon_i$) has $C_i=\varepsilon_i/d$. The semiconductor has permittivity $\varepsilon_s$, donor density $N$ and depletion width $W$:
\begin{equation}
W=\sqrt{\frac{2\varepsilon_s(\psi-V_t)}{qN}},\qquad C_D=\frac{\varepsilon_s}{W}. \label{eq:cd}
\end{equation}
A flat trap density $D_{it}$ gives $C_{it}=q^2D_{it}$. Depletion, trap and fixed charge obey
\begin{equation}
C_i(\Phi-V_n-V-\psi)=Q_{sc}(\psi)+Q_{it}(\psi)+Q_f. \label{eq:balance}
\end{equation}

With $V_t=kT/q$ and effective density of states $N_c$, the surface electron density is $n_s=N_ce^{-(\psi+V_n)/V_t}$. The one-way thermal velocity is $v_R=\sqrt{kT/2\pi m_n}$, where $1/m_n$ is the normal component of the inverse mass tensor. With transmission $\theta$, $J=q\theta v_Rn_s(1-e^{-V/V_t})$. The ideality is defined by $1/n=V_t\,d\ln[J/(1-e^{-V/V_t})]/dV$. For constant $\theta$ and traps filled by the semiconductor, the main result is
\begin{equation}
\boxed{n=-\frac{dV}{d\psi}=1+\frac{C_D+C_{it}}{C_i}.} \label{eq:main}
\end{equation}
Hence
\begin{equation}
\frac{d\Delta}{dV}=-1-\frac{d\psi}{dV}=-\frac{n-1}{n}. \label{eq:share}
\end{equation}

If traps with capacitance $C_a$ follow the semiconductor and those with $C_b$ the metal,
\begin{equation}
n=1+\frac{C_D+C_a}{C_i+C_b}. \label{eq:two}
\end{equation}
Trap occupation $f$ relaxes to $f_s$ at rate $r_s$ (semiconductor capture plus emission) and to $f_m$ at rate $r_m$ (metal):
\begin{equation}
f-f_s=\frac{r_m}{r_s+r_m}(f_m-f_s). \label{eq:rates}
\end{equation}

The mesh checks solve Poisson's equation without the depletion approximation and differentiate the logarithm of the thermionic current numerically. The "curved traps" check in the output uses $D_{it}=5\times10^{12}+2.75\times10^{14}(E-E_g/2)^2$ cm$^{-2}$ eV$^{-1}$, with trap energy $E$ and gap $E_g$ in eV.

\subsection{Transmission that depends on bias}

If $\theta$ varies with bias, the definition of $n$ gives an apparent ideality
\begin{equation}
\frac1{n_{\rm app}}=\frac1n+V_t\frac{d\ln\theta}{dV}. \label{eq:app}
\end{equation}
The second term can be worked out for an interlayer whose conduction band is level with that of the semiconductor at their interface. Electrons then cross by drift and diffusion with mobility $\mu$. Take equal effective densities of states on the two sides, and a linear potential in the interlayer.

Let $y$ run from the semiconductor at 0 to the metal at $d$. The band energy, in volts and relative to $y=0$, is $U=\Delta y/d$. For $\Delta<0$ the band slopes down toward the metal. Define $x=-\Delta/V_t>0$. The electron flux toward the metal is
\begin{equation}
F=-\mu\left(V_t\frac{dn}{dy}+n\frac{dU}{dy}\right)
=-\mu V_te^{-U/V_t}\frac{d}{dy}\left(ne^{U/V_t}\right),
\end{equation}
with $n(y)$ the local density. In the steady state $F$ is constant. Multiply by $e^{U/V_t}$ and integrate over the layer:
\begin{equation}
F\,d\,\frac{1-e^{-x}}{x}=\mu V_t\left[n(0)-n(d)e^{-x}\right].
\end{equation}
At $y=d$ the electrons are in equilibrium with the metal, whose Fermi level lies $\phi_b+\Delta$ below the band. Thus $n(d)e^{-x}=N_ce^{-(\phi_b+\Delta)/V_t}e^{\Delta/V_t}=N_ce^{-\phi_b/V_t}$. Since $\phi_b=\psi+V_n+V$, this is $n_se^{-V/V_t}$. So
\begin{equation}
F=v_D\left[n(0)-n_se^{-V/V_t}\right],\qquad
v_D=\frac{\mu V_t}{d}\frac{x}{1-e^{-x}} . \label{eq:vd}
\end{equation}
Emission across the interface supplies the same flux, $F=v_R[n_s-n(0)]$. Dividing the two forms of $F$ by their velocities and adding them eliminates $n(0)$:
\begin{equation}
F\left(\frac1{v_D}+\frac1{v_R}\right)=n_s(1-e^{-V/V_t}),\qquad
\theta=\frac{v_D}{v_D+v_R}. \label{eq:theta}
\end{equation}

Now differentiate. From \eqref{eq:theta}, $d\ln\theta=(1-\theta)\,d\ln v_D$. From \eqref{eq:vd}, $d\ln v_D/dx=1/x-1/(e^x-1)$. From \eqref{eq:share}, $dx/dV=(n-1)/(nV_t)$. Together,
\begin{equation}
\frac1{n_{\rm app}}=\frac1n+(1-\theta)\frac{n-1}{n}
\left(\frac1x-\frac1{e^x-1}\right). \label{eq:napp}
\end{equation}
The added term is positive, so the apparent ideality is lower: forward bias steepens the downhill band and speeds the electrons through the layer. The term vanishes when $v_D\gg v_R$, because then $\theta\to1$.

\subsection{Numbers for metal/TiO$_2$/n-Ge}

The pair TiO$_2$/Ge suits the model because its conduction bands are nearly level. Band electrons can pass, while electrons in gap traps face a barrier. The parameters are rough typical values. The TiO$_2$ is 5.0 nm thick with relative permittivity 30. The Ge has relative permittivity 16, a gap of 0.66 eV and $10^{16}$ donors per cm$^3$. The flat trap density is $2\times10^{13}$ cm$^{-2}$ eV$^{-1}$, with neutral level 0.10 eV above the valence band. Further, $\Phi=0.30$ V, $Q_f=0$ and the temperature is 300 K, so $V_t=25.85$ mV and $V_n=0.1795$ V.

At $V=0.10$ V the charge balance gives $\psi=0.1531$ V. Then
\begin{equation}
\Delta=0.30-0.1795-0.10-0.1531=-0.1326\ {\rm V}.
\end{equation}
The depletion width is 150 nm. The capacitances, in $\mu$F/cm$^2$, are $C_i=5.3125$, $C_D=0.0944$ and $C_{it}=3.2044$, so
\begin{equation}
n=1+\frac{0.0944+3.2044}{5.3125}=1.621.
\end{equation}
The traps contribute 0.603 and the depletion layer 0.018. The interlayer takes 38\% of a further bias increment.

The mesh solution described in the first half tests this at three biases. At 0.05, 0.10 and 0.14 V it gives $n=1.6191$, 1.6209 and 1.6228. The formula gives 1.6191, 1.6209 and 1.6230. The slow rise comes from the narrowing depletion layer, since $C_{it}$ is constant here. Halving the mesh spacing changes $n$ at 0.10 V by $2\times10^{-8}$.

If the factor $1-e^{-V/V_t}$ is left in the current, $1/n$ gains $1/(e^{V/V_t}-1)=0.021$ at 0.10 V. The uncorrected slope then reads 1.567.

The role of trap control is large. With everything else fixed, letting all traps follow the metal gives $n=1.0130$ on the mesh and 1.0132 from \eqref{eq:two}. Letting half of them do so gives 1.2464 and 1.2465.

\subsection{Transport through the TiO$_2$}

For the mobility and the equal densities of states assumed below, the largest correction found for this example comes from the interlayer itself. Take a rough mobility of 1 cm$^2$/Vs. With $x=0.1326/0.02585=5.13$, equation \eqref{eq:vd} gives $v_D=2.67\times10^5$ cm/s. The Ge electron masses, 1.59 and 0.082 free-electron masses along and across a valley, give $v_R=7.77\times10^6$ cm/s for a (100) surface. Hence $\theta=0.033$, and
\begin{equation}
\frac1{n_{\rm app}}=0.6169+0.9668\times0.3831\times0.1890=0.6869,
\end{equation}
so that $n_{\rm app}=1.456$. Numerical differentiation of the current, with $\theta$ obtained by integrating over the layer, gives the same 1.4558 as \eqref{eq:napp}. The current density falls from 32.7 to 1.09 A/cm$^2$. These numbers rest on the equal effective densities of states assumed above. If that of the TiO$_2$ is larger by a factor $r$, $v_D$ is multiplied by $r$ and the correction shrinks: $n_{\rm app}$ is 1.49 for $r=10$ and 1.53 for $r=30$.

This matters when a trap density is extracted. Solving the main result for it gives
\begin{equation}
q^2D_{it}=C_i(n-1)-C_D.
\end{equation}
With the mesh value $n=1.6209$ this returns $2.00\times10^{13}$ cm$^{-2}$ eV$^{-1}$. With 1.456, and the same $C_i$ and $C_D$, it returns $1.45\times10^{13}$, which is 27\% below the density put in.

\subsection{Is the trap assumption consistent?}

The capture rate is estimated as $\sigma v_{\rm th}n_s$, with a rough cross-section $\sigma=10^{-15}$ cm$^2$ and thermal speed $v_{\rm th}=\sqrt{3kT/m_n}$. It is $9\times10^5$ s$^{-1}$, and emission can only add to $r_s$. For exchange with the metal, take a rough attempt rate of $10^{13}$ s$^{-1}$, a tunnelling mass equal to the free-electron mass, and a trap at the semiconductor Fermi level. Its barrier falls from 0.333 eV at the Ge to 0.200 eV at the metal. The semiclassical tunnelling factor then gives $r_m\simeq35$ s$^{-1}$. By \eqref{eq:rates}, the occupation departs from semiconductor control by about $4\times10^{-5}$ of the difference $f_m-f_s$.

Traps could also exchange electrons with the TiO$_2$ band. From $F=v_R[n_s-n(0)]$, the density there is $n(0)=n_s[1-\theta(1-e^{-V/V_t})]$, about 3\% below $n_s$. Its Fermi level at the interface is thus within 1 meV of that in the Ge, and this channel leads to nearly the same filling.

Traps that drain to the metal carry a parallel current. For traps lying between the two Fermi levels, $f_s-f_m$ is below one, and the tunnelling rate is at most the $r_m$ found above. With $D_{it}$ per eV, their current is therefore below $qD_{it}Vr_m=1.1\times10^{-5}$ A/cm$^2$ at $V=0.10$ V, far below the band current. The trap leakage bound printed by the program refers to these traps only. Higher traps are not covered by it. The tunnelling exponent computed below, 26.4, scales as the square root of the barrier, whose mean is 0.266 eV, so it falls by about $26.4/(2\times0.266)\simeq50$ per eV of trap energy. The Boltzmann factor loses only $1/V_t\simeq39$ per eV. Thermally filled traps nearer the band edge can therefore carry more current, which the model leaves out. With the same rough rates, an integral over trap energies up to the band edge gives about 0.2 A/cm$^2$. That is roughly a fifth of the band current found above with interlayer transport. It changes the ideality by only about 0.002, because this current follows the bias in nearly the same way.

These margins depend strongly on the tunnelling exponent, which is $\ln(10^{13}/35)=26.4$. Halving the mass divides it by $\sqrt2$ and raises $r_m$ to about $8\times10^4$ s$^{-1}$, only a factor of eleven below $r_s$. Thickness acts in the same way. With mass, barrier and $n_s$ held fixed, $r_m=r_s$ is reached near
\begin{equation}
d=5.0\ {\rm nm}\times\frac{\ln(10^{13}/9\times10^5)}{26.4}\simeq3\ {\rm nm}.
\end{equation}
In a thinner layer the traps pass toward metal control, but gradually. With the same rough rates setting the filling at each energy, and without interlayer transport, $n$ is 1.36 at 3 nm, against 1.375 for full semiconductor control; it is 1.10 at 2 nm and 1.02 at 1.5 nm. The trap current grows as well, to about a third of the interlayer-limited band current at 3 nm and about 0.7 of it at 2 nm. Once that control is complete, \eqref{eq:two} with $C_a=0$ replaces the main result.

\subsection{Other neglected effects}

\textit{Image force.} Imagine a metal plane directly at the Ge surface. An electron at distance $z$ has image energy $-q/(16\pi\varepsilon_sz)$ in volts, and the band falls by $\mathcal E z$ in the surface field $\mathcal E$. The sum $q/(16\pi\varepsilon_sz)+\mathcal Ez$ is smallest when its terms are equal, which lowers the barrier by $\delta=\sqrt{q\mathcal E/4\pi\varepsilon_s}=12$ mV. Since $\mathcal E\propto(\psi-V_t)^{1/2}$, the derivative is $d\delta/d\psi=\delta/[4(\psi-V_t)]=0.024$. Dividing $n$ by $1-0.024$ raises it by 0.04. This is a scale for the effect without interlayer transport. With the metal behind 5 nm of TiO$_2$ the lowering in the Ge is about 9 mV and the rise about 0.025. When the TiO$_2$ limits the current, a lowering of the Ge barrier alone moves $n_{\rm app}$ by only about 0.001.

\textit{Tunnelling near the barrier top.} For a parabolic barrier and an electron at energy $e\psi$ above the bulk band edge, the semiclassical exponent is $(\psi/E_{00})g(e)$, with
\begin{equation}
g=\sqrt{1-e}-e\,{\rm arccosh}\frac1{\sqrt e},\qquad
E_{00}=\frac{\hbar}{2}\sqrt{\frac{N}{m_n\varepsilon_s}},
\end{equation}
in volts. The thermal factor adds $e\psi/V_t$. Since $g'=-{\rm arccosh}(1/\sqrt e)$, the total is smallest at $e=1/\cosh^2(E_{00}/V_t)$. Its value there is $\psi\tanh(E_{00}/V_t)/E_{00}$. If this minimum dominates the current, $V_t$ is replaced by $E_{00}\coth(E_{00}/V_t)$. Here $E_{00}=1.34$ mV, and the replacement alone would raise $n$ by 0.09\%. But the minimum lies only 0.4 meV below the barrier top, far less than $kT$, so the spread of energies around it cannot be ignored. Integrating the semiclassical transmission times the thermal factor over energy, with full transmission above the top, raises $n$ by about 2\% without interlayer transport. When the TiO$_2$ limits the current, the change of $n_{\rm app}$ is below 0.1\%.

\textit{Series resistance.} A series resistance whose product with the contact area is $R$ adds $JR$ to the applied voltage, and hence $JR/V_t$ to the ideality in forward bias. A 1 $\mu$m Ge layer with the doping above and a rough mobility of 3000 cm$^2$/Vs, on a 500 $\mu$m wafer of 0.005 $\Omega$ cm, has $R=2.7\times10^{-4}$ $\Omega$ cm$^2$. At 1.09 A/cm$^2$ the shift is 0.011. It grows with the current, so it is small only while the TiO$_2$ limits the flow. It is 0.09 for $r=10$ and 0.18 for $r=30$, where it exceeds the interlayer correction of 0.09, and it is 0.34 at the 32.7 A/cm$^2$ found without interlayer transport.

\textit{Drift and diffusion in the Ge.} The electron Fermi level is not exactly flat, since electrons must cross the depletion layer at a finite mobility. With 3000 cm$^2$/Vs at low field, this raises $n$ by about 0.03 without interlayer transport if the mobility is constant. Velocity saturation reduces the rise to about 0.01 or less, depending on the law assumed, and roughly halves the current. With interlayer transport the rise is below 0.01.

\textit{Smaller items.} Hole charge changes $n$ by $2.5\times10^{-5}$. The donor density is $10^{-3}$ of $N_c$, so Boltzmann statistics suffice. At 358 K, with gap, permittivities, $\Phi$, bias and trap density held fixed, the model without interlayer transport gives $n=1.625$. The fields are 0.27 MV/cm in TiO$_2$ and 0.017 MV/cm in Ge. Breakdown fields are roughly 1 and 0.1 MV/cm.

\subsection{Beside real contacts}

Thin TiO$_2$ layers are used on n-type Ge to weaken the pinning of the metal Fermi level. The trap density chosen here is on the high side, and 5 nm is thick for a low-resistance contact. The doping is far below that of transistor source and drain regions, roughly $10^{19}$ cm$^{-3}$ or more. Since $E_{00}\propto\sqrt N$, that doping gives $E_{00}\simeq42$ mV, larger than $V_t$, and thermionic emission no longer describes the current. The example belongs to a lightly doped test diode. There the assumption most at risk is a bias-independent transmission: for the mobility and the equal densities of states assumed, it moves the ideality from 1.62 to 1.46. In layers of about 3 nm or less, trap control is at risk as well, and the complete change to metal control would bring $n$ close to one. The numerical output lists most of the values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
T = 300 K, Vt = 25.85 mV
TiO2: thickness 5.0 nm, eps_r 30
Ge: eps_r 16, gap 0.66 eV, Nd 1.0e+16 cm^-3
Ge masses: long. 1.59, trans. 0.082 m_e, 4 valleys
Nc = 1.038e+19 cm^-3, V_n = 0.1795 V
Phi = 0.30 V; neutral level 0.10 eV above Ev
D_it = 2.0e+13 cm^-2 eV^-1
zero-bias barrier = 0.3944 eV
Working bias = 0.10 V, psi = 0.1531 V
psi from depletion algebra = 0.1531 V
Delta = -0.1326 V, W = 150.0 nm
C_i = 5.3125 uF/cm2
C_D = 0.0944 uF/cm2
C_it = 3.2044 uF/cm2
V 0.05 V: psi 0.1839 V, n mesh 1.6191, formula 1.6191
V 0.10 V: psi 0.1531 V, n mesh 1.6209, formula 1.6209
V 0.14 V: psi 0.1284 V, n mesh 1.6228, formula 1.6230
n from uncorrected ln J slope = 1.5667
interlayer share of bias increment = 0.3831
D_it recovered from mesh n = 1.9998e+13 cm^-2 eV^-1
mesh halving shift of n = 1.9e-08
No traps, 50 nm, Phi 0.55 V: n 1.1457, formula 1.1457
Curved traps: D at E_F 5.839e+12, averaged 6.444e+12 cm^-2 eV^-1
Curved traps: n 1.2177, averaged 1.2184, unaveraged 1.2002
All traps follow metal: n 1.0130, formula 1.0132
Half follow metal: n 1.2464, formula 1.2465
TiO2 mobility = 1.0 cm2/Vs (rough)
emission velocity 7.77e+06, TiO2 velocity 2.67e+05 cm/s
theta = 0.0332, x = 5.130
n with TiO2 transport 1.4558, formula 1.4558
J without TiO2 limit 3.267e+01, with 1.085e+00 A/cm2
image lowering bound 12.36 mV, n shift 0.0403
E00 = 1.340 meV, field-emission factor 1.00090
hole-charge shift of n = 2.5e-05
Nd/Nc = 9.64e-04
trap exchange: Ge 9.04e+05, metal 3.53e+01 s^-1
  (rough inputs: 1e-15 cm2, 1e13 s^-1, TiO2 mass 1 m_e)
trap leakage bound = 1.13e-05 A/cm2
Fermi-level drop in Ge = 0.1307 meV
series resistance 2.71e-04 ohm cm2, n shift 0.0114
fields: TiO2 0.265, Ge 0.0170 MV/cm
n at 358 K, same bias, holes included = 1.6251
\end{verbatim}
